**Interior minimum of an alloy gap with quadratic bowing**

The program treats the gap $E(x)=(1-x)E_A+xE_B-bx(1-x)$, where $x$ is the fraction of B, $E_A$ and $E_B$ are the end gaps, $b$ is the constant bowing parameter and $D=E_B-E_A$. The result under test is that a strict interior minimum exists if and only if $b>|D|$. A grid search without derivatives asserts this for 825 pairs of $D$ and $b$, including negative values and the border. Numerical minimization, root finding and finite differences assert the position, value and depth of the minimum, the range below both end gaps and the end slopes. For rough Zn(O,S)-like parameters the output shows a minimum of 2.6925 eV at $x=0.45$, and for rough (Al,Ga)$_2$O$_3$-like parameters it shows none. A further case asserts that composition-dependent bowing can give a minimum even when its midpoint value is below $|D|$. The remaining lines give the sizes of neglected effects for assumed inputs.

## Numerical verification

```python
"""
Result under test: the alloy gap
    E(x) = (1-x)*E_A + x*E_B - b*x*(1-x),   0 <= x <= 1,
has a strict minimum at 0 < x < 1 if and only if b > |D|, D = E_B - E_A.
E_A, E_B: end-member gaps; b: constant bowing parameter; x: fraction of B.
Then x_min = (b-D)/(2b) and E_min = E_A - (b-D)^2/(4b).
Energies are in eV. Example inputs are round, rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def gap(x, gap_a, gap_b, bowing, skew=0.0):
    """Alloy gap; skew makes the bowing vary as bowing + skew*(1-2x)."""
    local_bowing = bowing + skew * (1 - 2 * x)
    return (1 - x) * gap_a + x * gap_b - local_bowing * x * (1 - x)


def has_interior_minimum(gap_a, gap_b, bowing, skew=0.0):
    """Look for a point lower than some point on each side of it."""
    x = np.linspace(0, 1, 2001)
    e = gap(x, gap_a, gap_b, bowing, skew)
    highest_left = np.maximum.accumulate(e)
    highest_right = np.maximum.accumulate(e[::-1])[::-1]
    return bool(np.any(np.minimum(highest_left, highest_right) - e > 1e-9))


def numerical_minimum(gap_a, gap_b, bowing, skew=0.0):
    found = minimize_scalar(gap, bounds=(0, 1), method="bounded",
                            args=(gap_a, gap_b, bowing, skew),
                            options={"xatol": 1e-10})
    return found.x, found.fun


# Criterion against a derivative-free search, all signs and the border
cases = 0
for difference in np.arange(-12, 13) * 0.25:
    for bowing in np.arange(-16, 17) * 0.25:
        searched = has_interior_minimum(4.0, 4.0 + difference, bowing)
        assert searched == (bowing > abs(difference)), (difference, bowing)
        cases += 1

# Position, value, depth, width and end slopes against numerical work
rng = np.random.default_rng(4)
for _ in range(60):
    b = rng.uniform(0.5, 4.0)
    d = b * rng.uniform(-0.9, 0.9)
    ea, eb = 4.0, 4.0 + d
    x_num, e_num = numerical_minimum(ea, eb, b)
    assert abs(x_num - (b - d) / (2 * b)) < 1e-5
    assert abs(e_num - (ea - (b - d)**2 / (4 * b))) < 1e-9
    assert abs(min(ea, eb) - e_num - (b - abs(d))**2 / (4 * b)) < 1e-9
    small_end = 0.0 if ea < eb else 1.0
    distance = abs(x_num - small_end)
    assert abs(distance - (b - abs(d)) / (2 * b)) < 1e-5
    assert distance < 0.5 + 1e-5
    far_end = 1.0 - small_end
    crossing = brentq(lambda x: gap(x, ea, eb, b) - min(ea, eb),
                      min(x_num, far_end), max(x_num, far_end))
    assert abs(abs(crossing - small_end) - (1 - abs(d) / b)) < 1e-8
    h = 1e-5
    slope_0 = (gap(h, ea, eb, b) - gap(-h, ea, eb, b)) / (2 * h)
    slope_1 = (gap(1 + h, ea, eb, b) - gap(1 - h, ea, eb, b)) / (2 * h)
    assert abs(slope_0 - (d - b)) < 1e-7
    assert abs(slope_1 - (d + b)) < 1e-7

# With composition-dependent bowing the midpoint value does not decide
skew_d, skew_b, skew_c = 1.0, 0.9, 0.5
assert skew_b < abs(skew_d)
assert not has_interior_minimum(4.0, 4.0 + skew_d, skew_b)
assert has_interior_minimum(4.0, 4.0 + skew_d, skew_b, skew_c)
x_counter, e_counter = numerical_minimum(4.0, 4.0 + skew_d, skew_b, skew_c)
assert 0.01 < x_counter < 0.99 and e_counter < 4.0

# Example in the rough regime of Zn(O,S) buffer films
EA, EB, B = 3.3, 3.6, 3.0
D = EB - EA
x_min = (B - D) / (2 * B)
e_min = gap(x_min, EA, EB, B)
x_check, e_check = numerical_minimum(EA, EB, B)
assert abs(x_min - x_check) < 1e-5 and abs(e_min - e_check) < 1e-9
depth = min(EA, EB) - e_min
hartree = const.physical_constants["Hartree energy in eV"][0]
wavelength = const.h * const.c / (e_min * const.e) * 1e9

# Contrast in the rough regime of (Al,Ga)2O3
GA, GB, GBOW = 4.8, 7.2, 1.0
x_outside = (GBOW - (GB - GA)) / (2 * GBOW)
assert not has_interior_minimum(GA, GB, GBOW)
assert not 0 < x_outside < 1

# Sizes of neglected effects; all inputs are rough assumed values
b_error = 0.5
e_low_b = numerical_minimum(EA, EB, B - b_error)[1]
e_high_b = numerical_minimum(EA, EB, B + b_error)[1]
skew = 0.5
x_skew, e_skew = numerical_minimum(EA, EB, B, skew)
split = 0.2
e_split = 0.5 * (gap(x_min - split, EA, EB, B)
                 + gap(x_min + split, EA, EB, B))
assert abs(e_split - e_min - B * split**2) < 1e-12
phase_change = 0.1
x_phase, e_phase = numerical_minimum(EA, EB + phase_change, B)
warming, rate_a, rate_b = 60.0, -0.4e-3, -0.5e-3
x_warm, e_warm = numerical_minimum(EA + rate_a * warming,
                                   EB + rate_b * warming, B)
volume_strain, deformation = 0.01, -3.0
strain_shift = deformation * volume_strain
reduced_mass, permittivity, thickness_nm = 0.2, 8.0, 30.0
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
binding = rydberg * reduced_mass / permittivity**2
confinement = (const.hbar * np.pi / (thickness_nm * 1e-9))**2 / (
    2 * reduced_mass * const.m_e) / const.e
tail_energy = 0.05
tail_decade = tail_energy * np.log(10)

print(f"Criterion cases searched: {cases}")
print("-- Example, rough regime of Zn(O,S) films; x = S fraction")
print(f"End gaps E_A, E_B: {EA:.2f}, {EB:.2f} eV")
print(f"Gap difference D: {D:.2f} eV; bowing b: {B:.2f} eV")
print(f"Margin b-|D|: {B - abs(D):.2f} eV")
print(f"End slopes D-b, D+b: {D - B:.2f}, {D + B:.2f} eV")
print(f"Composition of minimum: {x_min:.4f}")
print(f"Minimum gap: {e_min:.4f} eV = {e_min / hartree:.5f} hartree")
print(f"Numerical minimum: x = {x_check:.4f}, gap = {e_check:.4f} eV")
print(f"Depth below smaller end gap: {depth:.4f} eV")
print(f"Absorption-edge wavelength: {wavelength:.1f} nm")
print(f"Gap below both ends for 0 < x < {1 - abs(D) / B:.3f}")
print("-- Contrast, rough regime of (Al,Ga)2O3; x = Al fraction")
print(f"End gaps: {GA:.2f}, {GB:.2f} eV; bowing: {GBOW:.2f} eV")
print(f"Gap difference: {GB - GA:.2f} eV")
print(f"Stationary composition (unphysical): {x_outside:.3f}")
print("-- Counterexample with bowing b+c(1-2x), E_A = 4.00 eV")
print(f"D, b, c: {skew_d:.2f}, {skew_b:.2f}, {skew_c:.2f} eV")
print(f"Minimum at x = {x_counter:.4f}, gap = {e_counter:.4f} eV")
print("-- Neglected effects in the Zn(O,S)-like example")
print(f"Bowing uncertainty assumed: +/-{b_error:.2f} eV")
print(f"Minimum gap, low b / high b: {e_low_b:.3f} / {e_high_b:.3f} eV")
print(f"Bowing variation c assumed: {skew:.2f} eV")
print(f"  minimum moves to x = {x_skew:.4f}, gap {e_skew:.4f} eV")
print(f"Separation into x_min +/- {split:.2f}")
print(f"  average gap rises by {e_split - e_min:.3f} eV")
print(f"Other crystal form: E_B change assumed {phase_change:.2f} eV")
print(f"  minimum at x = {x_phase:.4f}, gap shift {e_phase - e_min:.4f} eV")
print(f"Warming assumed: {warming:.0f} K")
print(f"  gap rates A, B: {rate_a:.1e}, {rate_b:.1e} eV/K")
print(f"  minimum at x = {x_warm:.4f}, gap shift {e_warm - e_min:.4f} eV")
print(f"Volume strain: {volume_strain:.3f}; potential: {deformation:.1f} eV")
print(f"  strain shift of gap: {strain_shift:.3f} eV")
print(f"Reduced mass: {reduced_mass:.2f} m_e; permittivity: "
      f"{permittivity:.1f}")
print(f"  electron-hole binding (hydrogenic): {binding:.4f} eV")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"  confinement shift (hard walls): {confinement:.4f} eV")
print(f"Band-tail energy assumed: {tail_energy:.3f} eV")
print(f"  tail width per decade of absorption: {tail_decade:.3f} eV")
print("verified")
```

It prints:

```
Criterion cases searched: 825
-- Example, rough regime of Zn(O,S) films; x = S fraction
End gaps E_A, E_B: 3.30, 3.60 eV
Gap difference D: 0.30 eV; bowing b: 3.00 eV
Margin b-|D|: 2.70 eV
End slopes D-b, D+b: -2.70, 3.30 eV
Composition of minimum: 0.4500
Minimum gap: 2.6925 eV = 0.09895 hartree
Numerical minimum: x = 0.4500, gap = 2.6925 eV
Depth below smaller end gap: 0.6075 eV
Absorption-edge wavelength: 460.5 nm
Gap below both ends for 0 < x < 0.900
-- Contrast, rough regime of (Al,Ga)2O3; x = Al fraction
End gaps: 4.80, 7.20 eV; bowing: 1.00 eV
Gap difference: 2.40 eV
Stationary composition (unphysical): -0.700
-- Counterexample with bowing b+c(1-2x), E_A = 4.00 eV
D, b, c: 1.00, 0.90, 0.50 eV
Minimum at x = 0.0882, gap = 3.9827 eV
-- Neglected effects in the Zn(O,S)-like example
Bowing uncertainty assumed: +/-0.50 eV
Minimum gap, low b / high b: 2.816 / 2.569 eV
Bowing variation c assumed: 0.50 eV
  minimum moves to x = 0.4122, gap 2.6755 eV
Separation into x_min +/- 0.20
  average gap rises by 0.120 eV
Other crystal form: E_B change assumed 0.10 eV
  minimum at x = 0.4333, gap shift 0.0442 eV
Warming assumed: 60 K
  gap rates A, B: -4.0e-04, -5.0e-04 eV/K
  minimum at x = 0.4510, gap shift -0.0267 eV
Volume strain: 0.010; potential: -3.0 eV
  strain shift of gap: -0.030 eV
Reduced mass: 0.20 m_e; permittivity: 8.0
  electron-hole binding (hydrogenic): 0.0425 eV
Film thickness: 30 nm
  confinement shift (hard walls): 0.0021 eV
Band-tail energy assumed: 0.050 eV
  tail width per decade of absorption: 0.115 eV
verified
```
